# DFT+DMFT forces and the projector term from a stationary functional: test program

```python
"""
Forces from a stationary DFT+DMFT functional, tested on a Hubbard dimer.

Result under test, at fixed chemical potential mu and temperature T:
  F = -Tr[G dh/dx] - Tr[G d(P Delta P^T)/dx]_Delta - dE_D/dx|_rho - dE_core/dx
x: bond length; h: one-electron matrix; P: correlated orbitals as columns;
Delta: impurity self-energy minus double counting (static + dynamic part);
G: lattice Green function; rho: site charges; E_D: site-charge functional.
The impurity functional is Hartree plus the second-order skeleton diagram.
Energies are in Ry, lengths in bohr. Spin is degenerate.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.special import spherical_jn, expit

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
BOHR_A = physical_constants["Bohr radius"][0] * 1e10
KB_EV = physical_constants["Boltzmann constant in eV/K"][0]

# ---------- model parameters ----------
T = 0.02
BETA = 1.0 / T
U = 0.40
MU = -0.21
X0 = 3.0
T0, T_SP, T_PP, KAPPA = 0.20, 0.08, 0.05, 0.5
OFFSET, E_P = 0.05, 0.80
THETA0, K_THETA = 0.30, 0.6
SOFT, C_XC = 2.5, 0.15
B_CORE, K_CORE = 0.12, 1.5

# ---------- imaginary-time and frequency grids ----------
NF, K = 600, 80
nodes, weights = leggauss(K)
tau = BETA * (nodes + 1) / 2
wt = BETA * weights / 2
omega = (2 * np.arange(NF) + 1) * np.pi * T
ell = np.arange(K)
project = ((2 * ell + 1) / 2)[:, None] * (legvander(nodes, K - 1)
                                          * weights[:, None]).T
phase = omega * BETA / 2
kernel = (BETA * np.exp(1j * phase)[:, None] * (1j ** ell)[None, :]
          * spherical_jn(ell[None, :], phase[:, None]))
TO_FREQ = kernel @ project
TO_TAU = 2 * T * np.exp(-1j * np.outer(tau, omega))


def level_tau(e):
    """Green function of single levels e (relative to mu) on the tau grid."""
    e = np.atleast_1d(e)
    return -np.exp(-np.outer(tau, e) - np.logaddexp(0, -BETA * e))


def trace_product(a, b):
    """T sum_n tr a(iw) b(iw), evaluated in imaginary time."""
    return -np.einsum("k,kij,kij->", wt, a, b[::-1])


# ---------- site-charge functional ----------
def coulomb(x):
    return 2 / np.sqrt(x**2 + SOFT**2)


def e_density(rho, x):
    q = rho - 1
    return (0.5 * coulomb(0) * (q @ q) + coulomb(x) * q[0] * q[1]
            - C_XC * np.sum(rho ** (4 / 3)))


def v_density(rho, x):
    q = rho - 1
    return (coulomb(0) * q + coulomb(x) * q[::-1]
            - 4 / 3 * C_XC * np.cbrt(rho))


# ---------- the two dimers ----------
def full_dimer(x, mu=MU):
    """Basis s1,p1,s2,p2; correlated orbital cos(theta) s + sin(theta) p."""
    hop = np.zeros((4, 4))
    hop[0, 2], hop[0, 3], hop[1, 2], hop[1, 3] = -T0, -T_SP, -T_SP, -T_PP
    hop = (hop + hop.T) * np.exp(-KAPPA * (x - X0))
    onsite = np.diag([OFFSET, OFFSET + E_P, -OFFSET, -OFFSET + E_P])
    theta = THETA0 * np.exp(-K_THETA * (x - X0))
    P = np.kron(np.eye(2), np.array([[np.cos(theta)], [np.sin(theta)]]))
    A = -K_THETA * theta * np.kron(np.eye(2), np.array([[0., -1.], [1., 0.]]))
    return dict(x=x, h=onsite + hop, dh=-KAPPA * hop, P=P, A=A, dP=A @ P,
                U=U, mu=mu, dft=True, mask=np.eye(2), theta=theta)


def plain_dimer(x, u=U, local=True):
    """Half-filled Hubbard dimer with fixed orbitals, no density functional."""
    hop = -T0 * np.exp(-KAPPA * (x - X0)) * np.array([[0., 1.], [1., 0.]])
    return dict(x=x, h=hop, dh=-KAPPA * hop, P=np.eye(2), dP=np.zeros((2, 2)),
                U=u, mu=u / 2, dft=False,
                mask=np.eye(2) if local else np.ones((2, 2)))


# ---------- lattice Green function ----------
def lattice(m, s, sig, v):
    """s: static part of Delta per site; sig: dynamic part on the tau grid."""
    P = m["P"]
    H = m["h"] + P @ np.diag(s) @ P.T
    if m["dft"]:
        H = H + np.diag(np.repeat(v, 2))
    eps, V = np.linalg.eigh(H)
    xi = eps - m["mu"]
    sig_w = np.tensordot(TO_FREQ, sig, 1)
    sig_full = P @ sig_w @ P.T
    iw = 1j * omega
    g_ref = (V[None] / (iw[:, None] - xi)[:, None, :]) @ V.T
    inverse = iw[:, None, None] * np.eye(len(H)) - (H - m["mu"] * np.eye(len(H)))
    G = np.linalg.inv(inverse - sig_full)
    dG = G - g_ref
    PV = P.T @ V
    gc_ref = np.einsum("ia,ja,ka->kij", PV, PV, level_tau(xi))
    gc = gc_ref + np.tensordot(TO_TAU, P.T @ dG @ P, 1).real
    D = (V * expit(-BETA * xi)) @ V.T + 2 * T * dG.sum(0).real
    return dict(xi=xi, G=G, g_ref=g_ref, sig_w=sig_w, sig_full=sig_full,
                gc_ref=gc_ref, gc=gc, D=D, ns=np.diag(P.T @ D @ P).copy())


def site_charges(D):
    return 2 * np.diag(D).reshape(2, -1).sum(1)


def solve(m):
    """Self-consistency in self-energy, Green function, potential, density."""
    s = np.zeros(2)
    sig = np.zeros((K, 2, 2))
    v = v_density(np.ones(2), m["x"]) if m["dft"] else np.zeros(2)
    for _ in range(800):
        lat = lattice(m, s, sig, v)
        ns, g, rho = lat["ns"], lat["gc"], site_charges(lat["D"])
        ds = (m["U"] * (0.5 - ns) if m["dft"] else m["U"] * ns) - s
        dsig = m["U"]**2 * g**2 * g[::-1] * m["mask"] - sig
        dv = v_density(rho, m["x"]) - v if m["dft"] else np.zeros(2)
        if max(abs(ds).max(), abs(dsig).max(), abs(dv).max()) < 1e-11:
            return dict(s=s, sig=sig, ns=ns, g=g, v=v, rho=rho)
        s, sig, v = s + 0.5 * ds, sig + 0.5 * dsig, v + 0.5 * dv
    raise RuntimeError("self-consistency not reached")


def functional(m, s, sig, ns, g, v, rho):
    """Gamma with all six arguments independent of each other."""
    lat = lattice(m, s, sig, v)
    X = lat["g_ref"] @ lat["sig_full"]
    logs = (np.log(abs(np.linalg.det(np.eye(X.shape[1]) - X)))
            + np.trace(X, axis1=1, axis2=2).real)
    value = -2 * T * np.logaddexp(0, -BETA * lat["xi"]).sum()
    value += -4 * T * logs.sum() + 2 * trace_product(sig, lat["gc_ref"])
    value -= 2 * (s @ ns + trace_product(sig, g))
    value += m["U"] * (ns @ ns)
    value -= 0.5 * m["U"]**2 * np.einsum("k,kij,ij->", wt,
                                         g**2 * g[::-1]**2, m["mask"])
    if m["dft"]:
        value -= m["U"] * np.sum(ns * (2 * ns - 1))
        value += e_density(rho, m["x"]) - v @ rho
        value += B_CORE * np.exp(-K_CORE * (m["x"] - X0))
    return value


def force_parts(m, st):
    lat = lattice(m, st["s"], st["sig"], st["v"])
    D, P, dP = lat["D"], m["P"], m["dP"]
    half = dP @ np.diag(st["s"]) @ P.T
    half_w = dP @ lat["sig_w"] @ P.T
    d_dyn = half_w + np.swapaxes(half_w, 1, 2)
    parts = dict(
        hopping=-2 * np.sum(D * m["dh"]),
        proj_static=-2 * np.sum(D * (half + half.T)),
        proj_dynamic=-4 * T * np.einsum("nij,nji->", lat["G"], d_dyn).real)
    if m["dft"]:
        x, q = m["x"], st["rho"] - 1
        parts["density"] = 2 * x / (x**2 + SOFT**2)**1.5 * q[0] * q[1]
        parts["core"] = B_CORE * K_CORE * np.exp(-K_CORE * (x - X0))
    return parts


def gamma_of(m):
    return functional(m, **solve(m))


def slope(f, x, h):
    """Fourth-order central difference."""
    return (8 * (f(x + h) - f(x - h)) - f(x + 2 * h) + f(x - 2 * h)) / (12 * h)


# ---------- exact diagonalization of the plain dimer ----------
def exact_dimer(x, u):
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for j in range(4):                      # order: 1up, 1down, 2up, 2down
        op = np.eye(1)
        for k in range(4):
            op = np.kron(op, sign if k < j else lower if k == j else one)
        ops.append(op)
    n = [c.T @ c for c in ops]
    hop = sum(ops[a].T @ ops[a + 2] + ops[a + 2].T @ ops[a] for a in (0, 1))
    t = T0 * np.exp(-KAPPA * (x - X0))
    H = -t * hop + u * (n[0] @ n[1] + n[2] @ n[3]) - u / 2 * sum(n)
    e, V = np.linalg.eigh(H)
    w = np.exp(-BETA * (e - e[0]))
    grand = e[0] - T * np.log(w.sum())
    bond = np.sum(w * np.einsum("ia,ij,ja->a", V, hop, V)) / w.sum()
    return grand, -KAPPA * t * bond


# Test: second-order functional against exact diagonalization, error ~ U^4
errors = []
for u in (0.05, 0.10):
    errors.append(gamma_of(plain_dimer(X0, u, local=False))
                  - exact_dimer(X0, u)[0])
error_ratio = errors[1] / errors[0]
assert 13 < error_ratio < 19, error_ratio

# Test: plain dimer force against finite differences of the local functional
m_plain = plain_dimer(X0)
f_plain = sum(force_parts(m_plain, solve(m_plain)).values())
f_plain_fd = -slope(lambda x: gamma_of(plain_dimer(x)), X0, 0.02)
assert abs(f_plain - f_plain_fd) < 1e-6, (f_plain, f_plain_fd)
m_nonlocal = plain_dimer(X0, local=False)
f_nonlocal = sum(force_parts(m_nonlocal, solve(m_nonlocal)).values())
f_exact = exact_dimer(X0, U)[1]
f_free = exact_dimer(X0, 0.0)[1]

# Full dimer at the reference length
m = full_dimer(X0)
st = solve(m)
lat = lattice(m, st["s"], st["sig"], st["v"])
gamma0 = functional(m, **st)
parts = force_parts(m, st)
f_total = sum(parts.values())
f_proj = parts["proj_static"] + parts["proj_dynamic"]

# Test: Gamma is stationary in every independent variable
a, b = 0.10, -0.05
dg = np.zeros((K, 2, 2))
dg[:, 0, 0] = (level_tau(a) - level_tau(b))[:, 0]
dn = np.array([expit(-BETA * a) - expit(-BETA * b), 0.0])
directions = {
    "static self-energy": dict(s=np.array([1.0, -0.5])),
    "dynamic self-energy": dict(sig=st["sig"]),
    "Green function": dict(g=dg, ns=dn),
    "potential": dict(v=np.array([1.0, 0.3])),
    "density": dict(rho=np.array([0.4, 1.0]))}
slopes = {}
for name, change in directions.items():
    vals = []
    for e in (1e-4, -1e-4):
        trial = dict(st)
        for key, d in change.items():
            trial[key] = st[key] + e * d
        vals.append(functional(m, **trial))
    slopes[name] = (vals[0] - vals[1]) / 2e-4
    assert abs(slopes[name]) < 1e-6, (name, slopes[name])

# Test: a self-energy error enters Gamma quadratically and the force linearly
g_err, f_err = [], []
for e in (0.005, 0.010):
    trial = dict(st, sig=(1 + e) * st["sig"])
    g_err.append(functional(m, **trial) - gamma0)
    f_err.append(sum(force_parts(m, trial).values()) - f_total)
g_ratio, f_ratio = g_err[1] / g_err[0], f_err[1] / f_err[0]
assert 3.7 < g_ratio < 4.3, g_ratio
assert 1.8 < f_ratio < 2.2, f_ratio

# Test: total force against finite differences with full reconvergence
f_fd = -slope(lambda x: gamma_of(full_dimer(x)), X0, 0.02)
assert abs(f_total - f_fd) < 1e-6, (f_total, f_fd)
assert abs(f_total - f_proj - f_fd) > 1e-4, f_proj

# Test: projector force from the density matrix and a commutator alone
hv = m["h"] + np.diag(np.repeat(st["v"], 2))
f_comm = 2 * np.trace(lat["D"] @ (m["A"] @ hv - hv @ m["A"]))
assert abs(f_comm - f_proj) < 1e-6, (f_comm, f_proj)

# Test: electron number from the derivative with respect to mu
n_el = st["rho"].sum()
n_fd = -slope(lambda mu: gamma_of(full_dimer(X0, mu)), MU, 0.002)
assert abs(n_el - n_fd) < 1e-6, (n_el, n_fd)


# Structure optimization with and without the projector force
def force_at(x, with_projector=True):
    mm = full_dimer(x)
    p = force_parts(mm, solve(mm))
    total = sum(p.values())
    return total if with_projector else total - p["proj_static"] - p["proj_dynamic"]


x_eq = brentq(force_at, 2.5, 3.8, xtol=1e-6)
x_wrong = brentq(lambda x: force_at(x, False), 2.5, 3.8, xtol=1e-6)
shifts = 0.05 * np.arange(-2, 3)
curve = np.array([gamma_of(full_dimer(x_eq + d)) for d in shifts])
fit = np.polyfit(shifts, curve - curve[2], 4)
roots = np.roots(np.polyder(fit))
x_min = x_eq + roots[np.argmin(abs(roots))].real
stiffness = 2 * fit[2]
assert abs(x_min - x_eq) < 1e-4, (x_min, x_eq)
assert stiffness > 0

to_ev = RY_EV / BOHR_A
print(f"kT = {T:.3f} Ry ({T * RY_EV / KB_EV:.0f} K); U = {U:.2f} Ry")
print(f"reference length x0 = {X0:.2f} bohr; mu = {MU:.2f} Ry")
print(f"hopping ss, sp, pp at x0 = {T0:.2f}, {T_SP:.2f}, {T_PP:.2f} Ry")
print(f"hopping decay = {KAPPA:.2f} 1/bohr")
print(f"site levels = +/-{OFFSET:.2f} Ry; p above s by {E_P:.2f} Ry")
print(f"theta(x0) = {m['theta']:.2f} rad; its decay = {K_THETA:.2f} 1/bohr")
print(f"Coulomb softening = {SOFT:.2f} bohr; xc strength = {C_XC:.2f} Ry")
print(f"core repulsion = {B_CORE:.2f} Ry; decay = {K_CORE:.2f} 1/bohr")
print("-- plain Hubbard dimer, half filled, at x0 --")
print(f"Gamma error, nonlocal 2nd order, U=0.05: {errors[0]:.3e} Ry")
print(f"Gamma error, nonlocal 2nd order, U=0.10: {errors[1]:.3e} Ry")
print(f"ratio of these errors = {error_ratio:.2f}")
print(f"force, U = 0 = {f_free:.6f} Ry/bohr")
print(f"force, local 2nd order = {f_plain:.6f} Ry/bohr")
print(f"same by finite difference = {f_plain_fd:.6f} Ry/bohr")
print(f"force, nonlocal 2nd order = {f_nonlocal:.6f} Ry/bohr")
print(f"force, exact diagonalization = {f_exact:.6f} Ry/bohr")
print("-- dimer with turning correlated orbitals, at x0 --")
print(f"site charges = {st['rho'][0]:.5f}, {st['rho'][1]:.5f} electrons")
print(f"correlated occupations = {2*st['ns'][0]:.5f}, {2*st['ns'][1]:.5f}")
print(f"static Delta = {st['s'][0]:.5f}, {st['s'][1]:.5f} Ry")
print(f"potential v = {st['v'][0]:.5f}, {st['v'][1]:.5f} Ry")
print(f"electron number = {n_el:.6f}; from dGamma/dmu = {n_fd:.6f}")
print(f"Gamma = {gamma0:.6f} Ry")
for name, value in slopes.items():
    print(f"slope in {name} = {value:.1e}")
print(f"doubling Sigma error: Gamma error x {g_ratio:.2f}, force x {f_ratio:.2f}")
print(f"hopping force = {parts['hopping']:.6f} Ry/bohr")
print(f"projector force, static = {parts['proj_static']:.6f} Ry/bohr")
print(f"projector force, dynamic = {parts['proj_dynamic']:.6f} Ry/bohr")
print(f"projector force, sum = {f_proj:.6f} Ry/bohr")
print(f"projector force, commutator = {f_comm:.6f} Ry/bohr")
print(f"density-functional force = {parts['density']:.6f} Ry/bohr")
print(f"core force = {parts['core']:.6f} Ry/bohr")
print(f"total force = {f_total:.6f} Ry/bohr")
print(f"total by finite difference = {f_fd:.6f} Ry/bohr")
print(f"formula minus finite difference = {f_total - f_fd:.1e} Ry/bohr")
print(f"total force = {f_total * to_ev:.4f} eV/angstrom")
print(f"projector force = {f_proj * to_ev:.4f} eV/angstrom")
print("-- structure optimization --")
print(f"equilibrium length from force = {x_eq:.5f} bohr")
print(f"minimum of Gamma = {x_min:.5f} bohr")
print(f"length without projector force = {x_wrong:.5f} bohr")
print(f"shift from omission = {x_wrong - x_eq:.5f} bohr")
print(f"stiffness at equilibrium = {stiffness:.4f} Ry/bohr^2")
print("PASS")
```

Printed output:

```
kT = 0.020 Ry (3158 K); U = 0.40 Ry
reference length x0 = 3.00 bohr; mu = -0.21 Ry
hopping ss, sp, pp at x0 = 0.20, 0.08, 0.05 Ry
hopping decay = 0.50 1/bohr
site levels = +/-0.05 Ry; p above s by 0.80 Ry
theta(x0) = 0.30 rad; its decay = 0.60 1/bohr
Coulomb softening = 2.50 bohr; xc strength = 0.15 Ry
core repulsion = 0.12 Ry; decay = 1.50 1/bohr
-- plain Hubbard dimer, half filled, at x0 --
Gamma error, nonlocal 2nd order, U=0.05: 2.259e-06 Ry
Gamma error, nonlocal 2nd order, U=0.10: 3.485e-05 Ry
ratio of these errors = 15.43
force, U = 0 = -0.199982 Ry/bohr
force, local 2nd order = -0.188811 Ry/bohr
same by finite difference = -0.188811 Ry/bohr
force, nonlocal 2nd order = -0.184542 Ry/bohr
force, exact diagonalization = -0.178882 Ry/bohr
-- dimer with turning correlated orbitals, at x0 --
site charges = 0.83139, 1.16838 electrons
correlated occupations = 0.79508, 1.11185
static Delta = 0.04098, -0.02237 Ry
potential v = -0.23672, -0.16230 Ry
electron number = 1.999767; from dGamma/dmu = 1.999767
Gamma = -0.002438 Ry
slope in static self-energy = 2.2e-08
slope in dynamic self-energy = -1.7e-09
slope in Green function = -9.7e-10
slope in potential = 1.2e-08
slope in density = 7.3e-11
doubling Sigma error: Gamma error x 4.00, force x 2.00
hopping force = -0.200727 Ry/bohr
projector force, static = -0.000487 Ry/bohr
projector force, dynamic = 0.003250 Ry/bohr
projector force, sum = 0.002763 Ry/bohr
projector force, commutator = 0.002763 Ry/bohr
density-functional force = -0.002860 Ry/bohr
core force = 0.180000 Ry/bohr
total force = -0.020825 Ry/bohr
total by finite difference = -0.020825 Ry/bohr
formula minus finite difference = -1.3e-09 Ry/bohr
total force = -0.5354 eV/angstrom
projector force = 0.0710 eV/angstrom
-- structure optimization --
equilibrium length from force = 2.88073 bohr
minimum of Gamma = 2.88073 bohr
length without projector force = 2.86874 bohr
shift from omission = -0.01199 bohr
stiffness at equilibrium = 0.1977 Ry/bohr^2
PASS
```
